**Electronic conductivity minimum of acceptor-doped HfO2**

With the vacancy density pinned at $V=A/2$, the electronic conductivity is $\sigma=\sigma_{\min}\cosh[\frac14\ln(P/P_{\min})]$, and electrons and holes contribute equally at the minimum. Here $A$ is the acceptor density, $P$ the oxygen pressure, $\sigma_{\min}=2q\sqrt{\mu_n\mu_pK_i}$, $K_i=np$, and $\mu_n$, $\mu_p$ are the electron and hole mobilities. The program solves charge neutrality for the Fermi level with Fermi–Dirac integrals and site statistics, then locates the minimum numerically. It asserts the equality, height, position and shape of the minimum, and that halving the doping leaves the height unchanged when long-range Coulomb interactions are neglected. Further assertions cover weak doping, an unreachable minimum, mobile ions, vacancy–dopant pairs and small-polaron holes. For the rough model film at 1073 K, the output gives $\sigma_{\min}=3.3\times10^{-12}$ S/cm near $2\times10^{-7}$ Torr. It also shows that ionic conduction is about $10^7$ times larger and that the pressure of the minimum is very sensitive to the assumed energies.

## Numerical verification

```python
"""Electronic conductivity minimum of acceptor-doped HfO2 versus oxygen pressure.

Result under test, for vacancy density V = A/2:
  sigma = sigma_min*cosh(ln(P/P_min)/4)
  sigma_min = 2*q*sqrt(mu_n*mu_p*K_i)
  P_min = P0*(2*mu_n*K_R/(mu_p*A*K_i))**2
and electron and hole conductivities are equal at the minimum.
A: acceptor density; n, p: electron and hole densities; V: density of
doubly positive oxygen vacancies; a = P/P0, P0 = 1 bar;
K_i = n*p; K_R = V*n**2*sqrt(a); mu: mobilities; q: elementary charge.
Densities are in cm^-3, energies in eV, conductivities in S/cm.
The reference calculation solves charge neutrality for the Fermi level
with Fermi-Dirac integrals and site statistics, then searches for the minimum.
All material parameters are rough round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import roots_genlaguerre, gamma

q = const.e
kB = const.k / const.e
T = 1073.0
kT = kB * T
gap = 5.3
dH = 8.0              # reduction enthalpy, electrons at band edge
dS = 10.0             # reduction entropy divided by k, at 1 bar
N_Hf = 3.0e22
N_O = 2 * N_Hf
dopant_fraction = 0.04
A0 = dopant_fraction * N_Hf
mass_n, mass_p = 1.0, 2.0
mu_n, mu_p = 1.0, 0.01
D_V = 1.0e-8          # vacancy diffusivity, cm^2/s
thickness_nm = 10.0
P0_torr = 1.0e5 / const.torr
pair_binding = 0.3
neighbours = 8


def band_density(mass, temperature):
    x = 2 * np.pi * mass * const.m_e * const.k * temperature / const.h**2
    return 2 * x**1.5 * 1e-6


Nc, Nv = band_density(mass_n, T), band_density(mass_p, T)
nodes, weights = roots_genlaguerre(40, 0.5)


def fermi_integral(eta):
    """Normalised Fermi-Dirac integral of order 1/2, for eta <= 0."""
    return np.sum(weights * np.exp(eta) / (1 + np.exp(eta - nodes))) / gamma(1.5)


def equilibrium(ln_a, A, paired=False, hole_factor=1.0):
    """Return n, p and free V from the Fermi level that gives neutrality."""
    def densities(f):
        eta = f - gap / kT
        n = Nc * fermi_integral(eta)
        p = hole_factor * Nv * fermi_integral(-f)
        w = np.exp(dS - dH / kT - 2 * eta - ln_a / 2)
        V = N_O * w / (1 + w)
        r = neighbours * w * np.exp(pair_binding / kT) if paired else 0.0
        return n, p, V, A * r / (1 + r), A / (1 + r)

    def imbalance(f):
        n, p, V, pairs, lone = densities(f)
        return np.log(2 * V + pairs + p) - np.log(lone + n)

    f = brentq(imbalance, 0.0, gap / kT, xtol=1e-13)
    return densities(f)[:3]


def conductivity(ln_a, A, mu_V=0.0, **options):
    n, p, V = equilibrium(ln_a, A, **options)
    return q * (mu_n * n + mu_p * p + 2 * mu_V * V)


def find_minimum(A, **options):
    grid = np.linspace(-60, 60, 121)
    values = [conductivity(x, A, **options) for x in grid]
    i = int(np.argmin(values))
    assert 0 < i < len(grid) - 1
    fit = minimize_scalar(lambda x: np.log(conductivity(x, A, **options)),
                          bounds=(grid[i - 1], grid[i + 1]),
                          method="bounded", options={"xatol": 1e-7})
    return fit.x, np.exp(fit.fun)


def derived_result(A, temperature=T, enthalpy=dH, band_gap=gap):
    thermal = kB * temperature
    nc = band_density(mass_n, temperature)
    nv = band_density(mass_p, temperature)
    ln_Ki = np.log(nc * nv) - band_gap / thermal
    ln_KR = np.log(N_O) + 2 * np.log(nc) + dS - enthalpy / thermal
    ln_a = 2 * (np.log(2 * mu_n / (mu_p * A)) + ln_KR - ln_Ki)
    sigma = 2 * q * np.sqrt(mu_n * mu_p) * np.exp(ln_Ki / 2)
    return ln_a, sigma, np.exp(ln_Ki), np.exp(ln_KR)


ln_a_min, sigma_min, K_i, K_R = derived_result(A0)
n_star = np.sqrt(mu_p * K_i / mu_n)
p_star = np.sqrt(mu_n * K_i / mu_p)
site_fraction = A0 / 2 / N_O

# Heavy doping: location, height, equality and shape.
ln_a_num, sigma_num = find_minimum(A0)
n_num, p_num, V_num = equilibrium(ln_a_num, A0)
# The dilute formula omits occupied-site depletion, about two percent here.
assert abs(np.exp(ln_a_num - ln_a_min) - 1) < 0.03
ln_a_sites = ln_a_min + 2 * np.log(1 - site_fraction)
assert abs(ln_a_num - ln_a_sites) < 1e-3
assert abs(sigma_num / sigma_min - 1) < 1e-6
assert abs(mu_n * n_num / (mu_p * p_num) - 1) < 1e-3
assert abs(V_num / (A0 / 2) - 1) < 1e-8
for offset in np.linspace(-20, 20, 9):
    exact = conductivity(ln_a_sites + offset, A0)
    assert abs(exact / (sigma_min * np.cosh(offset / 4)) - 1) < 1e-4

# Half the dopant: same height, four times the pressure apart from site depletion.
ln_a_half, sigma_half = find_minimum(A0 / 2)
assert abs(sigma_half / sigma_num - 1) < 1e-6
assert abs(np.exp(ln_a_half - ln_a_num) / 4 - 1) < 0.03

# Light doping: equality survives although pinning and its location fail.
A_light = 3 * (p_star - n_star)
ln_a_light, sigma_light = find_minimum(A_light)
n_l, p_l, V_l = equilibrium(ln_a_light, A_light)
V_general = (A_light + n_star - p_star) / 2
ln_a_general = 2 * np.log(K_R / (V_general * n_star**2))
ln_a_pinned = derived_result(A_light)[0]
assert abs(mu_n * n_l / (mu_p * p_l) - 1) < 1e-3
assert abs(sigma_light / sigma_min - 1) < 1e-6
assert abs(ln_a_light - ln_a_general) < 1e-3
assert abs(ln_a_light - ln_a_pinned) > 0.5
step = 1e-3
slope = (np.log(equilibrium(ln_a_light + step, A_light)[0])
         - np.log(equilibrium(ln_a_light - step, A_light)[0])) / (2 * step)
assert abs(slope + V_l / (4 * V_l + n_l + p_l)) < 1e-6

# Too little acceptor: the equality point is never reached.
A_short = 0.5 * (p_star - n_star)
falling = [conductivity(x, A_short) for x in np.linspace(-20, 55, 76)]
assert np.all(np.diff(falling) < 0) and falling[-1] > sigma_min

# Mobile vacancies displace the minimum of the total conductivity.
mu_V_test = 0.3 * mu_p
ln_a_total, _ = find_minimum(A_light, mu_V=mu_V_test)
n_t, p_t, _ = equilibrium(ln_a_total, A_light)
assert abs((mu_n + mu_V_test) * n_t / ((mu_p - mu_V_test) * p_t) - 1) < 1e-3
assert abs(mu_n * n_t / (mu_p * p_t) - 1) > 0.2

# Vacancy-dopant pairs: compare site statistics with their mass-action balance.
K_pair = neighbours * np.exp(pair_binding / kT) / N_O
b = 1.5 * K_pair * A0 + 1
pairs = (b - np.sqrt(b*b - 2 * (K_pair * A0)**2)) / (2 * K_pair)
free_fraction = (A0 / 2 - pairs) / (A0 / 2)
ln_a_pair, sigma_pair = find_minimum(A0, paired=True)
# Mass action neglects depletion of oxygen sites, at most two percent.
assert abs(np.exp(ln_a_pair - ln_a_min) * free_fraction**2 - 1) < 0.03
assert abs(sigma_pair / sigma_min - 1) < 1e-6

# Small-polaron holes: one state per oxygen and a rough binding energy.
polaron_binding = 0.2
hole_factor = N_O / Nv * np.exp(polaron_binding / kT)
ln_a_pol, sigma_pol = find_minimum(A0, hole_factor=hole_factor)
assert abs(sigma_pol / sigma_min / np.sqrt(hole_factor) - 1) < 1e-6
assert abs(ln_a_pol - ln_a_num + 2 * np.log(hole_factor)) < 1e-3

# Other neglected effects, sized from the example's numbers.
mu_V = 2 * D_V / kT
sigma_ion = 2 * q * mu_V * A0 / 2
total_shift = ((1 + mu_V / mu_n) / (1 - mu_V / mu_p))**2 - 1
vacancy_level, acceptor_level = 2.0, 1.0
electron_trapping = 2 * n_star / Nc * np.exp(vacancy_level / kT)
p_bar = equilibrium(0.0, A0)[1]
hole_trapping = 2 * p_bar / Nv * np.exp(acceptor_level / kT)
barrier, permittivity = 2.0, 30.0
bending = kT * np.log(Nc * np.exp(-barrier / kT) / n_star)
assert bending > 0
layer_nm = 1e9 * np.sqrt(2 * permittivity * const.epsilon_0 * bending
                         / (q * A0 * 1e6))
probe_V = 0.01
z = probe_V / (2 * kT)
probe_error = quad(np.cosh, -z, z)[0] / (2 * z) - 1
T_use = 358.0
ln_a_use, sigma_use, _, _ = derived_result(A0, temperature=T_use)
tunnel_mass = 0.15
momentum = np.sqrt(2 * tunnel_mass * const.m_e * barrier * q)
exponent = 2 * momentum * thickness_nm * 1e-9 / const.hbar
sigma_tunnel = (q / const.h)**2 * momentum * np.exp(-exponent) / 100
time_s = (thickness_nm * 1e-7)**2 / D_V
double_factor = np.exp(4 * np.arccosh(2.0))


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("anneal temperature", T, "K")
show("thermal energy kT", kT, "eV")
print(f"gap {gap} eV; reduction enthalpy {dH} eV; entropy {dS} k")
print(f"DOS masses: electron {mass_n}, hole {mass_p} m_e")
print(f"mobilities: electron {mu_n}, hole {mu_p} cm2/Vs")
print(f"N_Hf {N_Hf:.3g}, N_O {N_O:.3g} cm^-3")
print(f"dopant fraction {dopant_fraction}; A {A0:.3g} cm^-3")
show("pinned vacancy density", A0 / 2, "cm^-3")
print(f"N_c {Nc:.4g}, N_v {Nv:.4g} cm^-3")
show("K_i", K_i, "cm^-6")
show("K_R", K_R, "cm^-9")
show("standard pressure P0", P0_torr, "Torr")
print(f"at minimum: n {n_star:.4g}, p {p_star:.4g} cm^-3")
show("electron conductivity at minimum", q * mu_n * n_star, "S/cm")
show("hole conductivity at minimum", q * mu_p * p_star, "S/cm")
show("sigma_min, formula", sigma_min, "S/cm")
show("sigma_min, numerical", sigma_num, "S/cm")
show("P_min, formula", P0_torr * np.exp(ln_a_min), "Torr")
show("P_min, formula", 1e5 * np.exp(ln_a_min), "Pa")
show("P_min, numerical", P0_torr * np.exp(ln_a_num), "Torr")
show("pressure factor to double sigma", double_factor)
print("P (Torr), sigma_n, sigma_p, sigma electronic (S/cm), numerical")
for pressure in (1e-12, 1e-9, 1e-6, 1e-3, 1.0, 750.0):
    n, p, _ = equilibrium(np.log(pressure / P0_torr), A0)
    sn, sp = q * mu_n * n, q * mu_p * p
    print(f"  {pressure:.3g}  {sn:.4g}  {sp:.4g}  {sn + sp:.4g}")
show("half dopant: P_min ratio", np.exp(ln_a_half - ln_a_num))
show("light-doping test: A", A_light, "cm^-3")
show("light test: true/pinned P_min", np.exp(ln_a_light - ln_a_pinned))
print(f"vacancy D {D_V:.3g} cm2/s; mobility {mu_V:.4g} cm2/Vs")
show("ionic conductivity", sigma_ion, "S/cm")
show("ionic/electronic at minimum", sigma_ion / sigma_min)
show("relative P shift of total minimum, no electron trapping", total_shift)
show("site exclusion: P_min ratio", np.exp(ln_a_num - ln_a_min))
print(f"pair binding {pair_binding} eV; free fraction {free_fraction:.4g}")
show("pairing: P_min ratio", np.exp(ln_a_pair - ln_a_num))
show("polaron binding", polaron_binding, "eV")
show("polaron holes: sigma_min ratio", sigma_pol / sigma_num)
show("polaron holes: P_min ratio", np.exp(ln_a_pol - ln_a_num))
print(f"degeneracy: n/N_c {n_star/Nc:.3g}, p/N_v {p_star/Nv:.3g}")
print(f"V trap {vacancy_level} eV: filled/empty {electron_trapping:.3g}")
print(f"A trap {acceptor_level} eV, 1 bar: neutral/ion {hole_trapping:.3g}")
show("enthalpy +0.5 eV: P_min ratio",
     np.exp(derived_result(A0, enthalpy=dH + 0.5)[0] - ln_a_min))
show("gap +0.1 eV: sigma_min ratio",
     derived_result(A0, band_gap=gap + 0.1)[1] / sigma_min)
print(f"film {thickness_nm} nm; diffusion time L^2/D {time_s:.3g} s")
print(f"contact barrier {barrier} eV; relative permittivity {permittivity}")
print(f"contact bending {bending:.3g} eV; layer {layer_nm:.3g} nm")
print(f"probe {probe_V} V; relative current error {probe_error:.3g}")
print(f"use {T_use} K: formal sigma_min {sigma_use:.3g} S/cm")
show("use: log10(P_min/Torr)", ln_a_use / np.log(10) + np.log10(P0_torr))
print(f"tunnel mass {tunnel_mass} m_e; exponent {exponent:.4g}")
show("cold low-bias tunnelling equivalent, rough WKB", sigma_tunnel, "S/cm")
print("all good")
```

It prints:

```
anneal temperature: 1073 K
thermal energy kT: 0.09246 eV
gap 5.3 eV; reduction enthalpy 8.0 eV; entropy 10.0 k
DOS masses: electron 1.0, hole 2.0 m_e
mobilities: electron 1.0, hole 0.01 cm2/Vs
N_Hf 3e+22, N_O 6e+22 cm^-3
dopant fraction 0.04; A 1.2e+21 cm^-3
pinned vacancy density: 6e+20 cm^-3
N_c 1.697e+20, N_v 4.801e+20 cm^-3
K_i: 1.041e+16 cm^-6
K_R: 1.013e+30 cm^-9
standard pressure P0: 750.1 Torr
at minimum: n 1.02e+07, p 1.02e+09 cm^-3
electron conductivity at minimum: 1.635e-12 S/cm
hole conductivity at minimum: 1.635e-12 S/cm
sigma_min, formula: 3.27e-12 S/cm
sigma_min, numerical: 3.27e-12 S/cm
P_min, formula: 1.971e-07 Torr
P_min, formula: 2.627e-05 Pa
P_min, numerical: 1.931e-07 Torr
pressure factor to double sigma: 194
P (Torr), sigma_n, sigma_p, sigma electronic (S/cm), numerical
  1e-12  3.427e-11  7.798e-14  3.435e-11
  1e-09  6.095e-12  4.385e-13  6.533e-12
  1e-06  1.084e-12  2.466e-12  3.55e-12
  0.001  1.927e-13  1.387e-11  1.406e-11
  1  3.427e-14  7.798e-11  7.802e-11
  750  6.549e-15  4.081e-10  4.081e-10
half dopant: P_min ratio: 4.041
light-doping test: A: 3.031e+09 cm^-3
light test: true/pinned P_min: 2.25
vacancy D 1e-08 cm2/s; mobility 2.163e-07 cm2/Vs
ionic conductivity: 4.159e-05 S/cm
ionic/electronic at minimum: 1.272e+07
relative P shift of total minimum, no electron trapping: 4.369e-05
site exclusion: P_min ratio: 0.9801
pair binding 0.3 eV; free fraction 0.2763
pairing: P_min ratio: 13.33
polaron binding: 0.2 eV
polaron holes: sigma_min ratio: 32.97
polaron holes: P_min ratio: 8.465e-07
degeneracy: n/N_c 6.01e-14, p/N_v 2.13e-12
V trap 2.0 eV: filled/empty 0.000298
A trap 1.0 eV, 1 bar: neutral/ion 5.28e-05
enthalpy +0.5 eV: P_min ratio: 2.01e-05
gap +0.1 eV: sigma_min ratio: 0.5823
film 10.0 nm; diffusion time L^2/D 0.0001 s
contact barrier 2.0 eV; relative permittivity 30.0
contact bending 0.815 eV; layer 1.5 nm
probe 0.01 V; relative current error 0.000487
use 358.0 K: formal sigma_min 8.72e-38 S/cm
use: log10(P_min/Torr): -57.36
tunnel mass 0.15 m_e; exponent 56.12
cold low-bias tunnelling equivalent, rough WKB: 7.325e-23 S/cm
all good
```
